# Coulomb potentials with the same s-wave levels and phase shifts: a program that tests the result

```python
"""Strictly isospectral family of the s-wave Coulomb problem (Hartree atomic units).

H = -1/2 d^2/dr^2 - Z/r on r > 0 with u(0) = 0; u1 is its ground state and
I(r) the integral of u1^2 from 0 to r. Result under test: for lam > 0 or lam < -1
    V_lam = -Z/r - d^2/dr^2 ln(lam + I(r))
has the same levels and phase shifts. Only the ground state changes its
normalisation constants: u'(0)^2 by (lam+1)/lam, tail^2 by lam/(lam+1).
phi = u1^2/(lam + I) is the change of the superpotential W = Z - 1/r.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Legendre
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, loggamma

Z = 1.0
LAMBDAS = (0.5, -1.5)


def phi(r, lam):
    x = Z * r
    growth = np.exp(np.minimum(2 * x, 600.0))
    return 4 * Z**3 * r**2 / ((lam + 1) * growth - (1 + 2 * x + 2 * x * x))


def delta_v(r, lam):
    """V_lam + Z/r, that is, minus the derivative of phi."""
    p = phi(r, lam)
    return -p * (2 / r - 2 * Z - p)


def coulomb_state(n, r):
    norm = np.sqrt((2 * Z / n)**3 / (2 * n**2))
    x = 2 * Z * r / n
    return norm * r * np.exp(-x / 2) * eval_genlaguerre(n - 1, 1, x)


# Symbolic check of the Riccati solution and of the potential built from it
rs, zs, s = sp.symbols("r Z s", positive=True)
ls = sp.symbols("lam", real=True)
u1_sq = 4 * zs**3 * s**2 * sp.exp(-2 * zs * s)
cumulative = sp.integrate(u1_sq, (s, 0, rs))
w_old = zs - 1 / rs
w_new = w_old + u1_sq.subs(s, rs) / (ls + cumulative)
riccati = w_new**2 + sp.diff(w_new, rs) - w_old**2 - sp.diff(w_old, rs)
assert sp.simplify(riccati) == 0
v_factor = (w_new**2 - sp.diff(w_new, rs)) / 2 - zs**2 / 2
v_log = -zs / rs - sp.diff(sp.log(ls + cumulative), rs, 2)
for lam in LAMBDAS:
    for radius in (0.3, 1.1, 3.7):
        values = {rs: sp.Float(radius, 40), zs: sp.Float(Z, 40),
                  ls: sp.Float(lam, 40)}
        numeric = -Z / radius + delta_v(radius, lam)
        assert abs(float(v_factor.subs(values).evalf(30)) - numeric) < 1e-11
        assert abs(float(v_log.subs(values).evalf(30)) - numeric) < 1e-11

# Spectral elements with Gauss-Lobatto nodes
breaks = np.concatenate([np.arange(0, 6, 0.5), np.arange(6, 16, 1.0),
                         np.arange(16, 101, 4.0)])
degree = 14
poly = Legendre.basis(degree)
nodes = np.concatenate([[-1.0], np.sort(np.real(poly.deriv().roots())), [1.0]])
p_nodes = poly(nodes)
weights = 2 / (degree * (degree + 1) * p_nodes**2)
gaps = nodes[:, None] - nodes[None, :]
np.fill_diagonal(gaps, 1.0)
deriv = p_nodes[:, None] / (p_nodes[None, :] * gaps)
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -degree * (degree + 1) / 4
deriv[-1, -1] = degree * (degree + 1) / 4
size = (len(breaks) - 1) * degree + 1
grid, mass, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
for e in range(len(breaks) - 1):
    half = (breaks[e + 1] - breaks[e]) / 2
    part = slice(e * degree, e * degree + degree + 1)
    grid[part] = breaks[e] + half * (nodes + 1)
    mass[part] += half * weights
    stiff[part, part] += deriv.T @ (weights[:, None] * deriv) / half
r_in, m_in = grid[1:-1], mass[1:-1]
kinetic = 0.5 * stiff[1:-1, 1:-1] / np.sqrt(np.outer(m_in, m_in))
slope_row = deriv[0, 1:] / ((breaks[1] - breaks[0]) / 2)
tail_index = np.argmin(abs(r_in - 10.0))


def bound_states(change):
    """Three lowest levels, normalised functions and their slopes at r = 0."""
    energy, vec = eigh(kinetic + np.diag(-Z / r_in + change),
                       subset_by_index=[0, 2])
    functions = vec / np.sqrt(m_in)[:, None]
    slopes = slope_row @ functions[:degree]
    signs = np.where(slopes < 0, -1.0, 1.0)
    return energy, functions * signs, slopes * signs


def scattering(k, change, r_end):
    """Amplitude and extra phase, relative to Coulomb, of u with u'(0) = 1."""
    energy, r0 = k * k / 2, 1e-4
    cubic = (Z * Z - energy) / 3
    start = [r0 - Z * r0**2 + cubic * r0**3, 1 - 2 * Z * r0 + 3 * cubic * r0**2]

    def rhs(r, y):
        return [y[1], 2 * (-Z / r + change(r) - energy) * y[0]]

    sol = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    u, du = sol.y[0, -1], sol.y[1, -1] / k
    eta, rho = -Z / k, k * r_end
    theta = rho - eta * np.log(2 * rho) + loggamma(1 + 1j * eta).imag
    term, series, series_d = 1 + 0j, 1 + 0j, 0j
    for j in range(25):
        term *= (1 + 1j * eta + j) * (1j * eta + j) / ((j + 1) * 2j * rho)
        series += term
        series_d -= (j + 1) * term / rho
    out = np.exp(1j * theta) * series
    out_d = np.exp(1j * theta) * (1j * (1 - eta / rho) * series + series_d)
    wave = (du * out.real - u * out_d.real) + 1j * (u * out_d.imag - du * out.imag)
    return abs(wave), np.angle(wave)


exact = np.array([-Z**2 / (2 * n**2) for n in (1, 2, 3)])
e_ref, f_ref, s_ref = bound_states(0 * r_in)
assert np.max(abs(e_ref - exact)) < 1e-8
print(f"Z = {Z:.1f}; Hartree atomic units")
print("Coulomb E1,E2,E3 (hartree):", *[f"{v:.8f}" for v in e_ref])
print("Coulomb u'(0)^2 n=1,2,3 (bohr^-3):", *[f"{v:.6f}" for v in s_ref**2])
print(f"Coulomb ground <r> (bohr): {np.sum(m_in * r_in * f_ref[:, 0]**2):.6f}")

for lam in LAMBDAS:
    energy, func, slope = bound_states(delta_v(r_in, lam))
    origin = (slope / s_ref)**2
    tail = (func[tail_index] / f_ref[tail_index])**2
    assert np.max(abs(energy - exact)) < 1e-8
    assert np.max(abs(origin - [(lam + 1) / lam, 1, 1])) < 1e-6
    # Finite matching radius leaves a relative error of order 1e-6
    assert np.max(abs(tail - [lam / (lam + 1), 1, 1])) < 1e-5
    # Explicit eigenfunctions, with integrals by quadrature
    for index in [np.argmin(abs(r_in - q)) for q in (0.4, 1.2, 2.7, 5.3, 9.0)]:
        radius = r_in[index]
        u1 = coulomb_state(1, radius)
        filled = quad(lambda t: coulomb_state(1, t)**2, 0, radius,
                      epsabs=1e-12)[0]
        ground = np.sqrt((lam + 1) / lam) * lam * u1 / (lam + filled)
        assert abs(ground - func[index, 0]) < 1e-7
        for n in (2, 3):
            overlap = quad(lambda t: coulomb_state(1, t) * coulomb_state(n, t),
                           0, radius, epsabs=1e-12)[0]
            mapped = coulomb_state(n, radius) - u1 * overlap / (lam + filled)
            assert abs(mapped - func[index, n - 1]) < 1e-7
    print(f"--- lambda = {lam:.1f}")
    print("E1,E2,E3 (hartree):", *[f"{v:.8f}" for v in energy])
    print("u'(0)^2 n=1,2,3 (bohr^-3):", *[f"{v:.6f}" for v in slope**2])
    print("u'(0)^2 / Coulomb, n=1,2,3:", *[f"{v:.6f}" for v in origin])
    print("tail^2 / Coulomb at r=10 bohr:", *[f"{v:.5f}" for v in tail])
    print(f"ground product of the two ratios: {origin[0] * tail[0]:.5f}")
    print(f"ground <r> (bohr): {np.sum(m_in * r_in * func[:, 0]**2):.6f}")
    for radius in (0.5, 1.0, 2.0, 4.0):
        print(f"r={radius:.1f} bohr: -Z/r={-Z / radius:.5f},"
              f" V_lam={-Z / radius + delta_v(radius, lam):.5f} hartree")

print("--- scattering, u'(0)=1: k (1/bohr), amplitude (bohr), extra phase (rad)")
control_phases = []
for k in (0.5, 1.0, 2.0):
    eta = -Z / k
    amp_exact = 1 / (k * np.sqrt(2 * np.pi * eta / np.expm1(2 * np.pi * eta)))
    amp, phase = scattering(k, lambda r: 0.0, 40.0)
    assert abs(phase) < 1e-7 and abs(amp / amp_exact - 1) < 1e-7
    print(f"k={k:.1f} Coulomb: {amp:.7f}, {phase:.1e}")
    for lam in LAMBDAS:
        amp, phase = scattering(k, lambda r: delta_v(r, lam), 40.0)
        assert abs(phase) < 1e-7 and abs(amp / amp_exact - 1) < 1e-7
        print(f"k={k:.1f} lambda={lam:.1f}: {amp:.7f}, {phase:.1e}")
    amp, phase = scattering(k, lambda r: 0.5 * delta_v(r, 0.5), 40.0)
    control_phases.append(phase)
    print(f"k={k:.1f} half of the lambda=0.5 change: {amp:.7f}, {phase:.5f}")
assert max(abs(np.array(control_phases))) > 1e-2
e_half = bound_states(0.5 * delta_v(r_in, 0.5))[0]
assert e_half[0] > exact[0] + 1e-4
print(f"half change, ground level (hartree): {e_half[0]:.6f}")

# Endpoints: the ground state disappears
for lam in (0.0, -1.0):
    e_end = bound_states(delta_v(r_in, lam))[0]
    assert abs(e_end[0] - exact[1]) < 1e-6
    print(f"lambda={lam:.0f}: lowest level (hartree) {e_end[0]:.7f}")
core = delta_v(0.01, 0.0) * 0.01**2
assert abs(core - 3) < 0.05
print(f"lambda=0: r^2 (V_lam+Z/r) at r=0.01 bohr: {core:.4f} hartree bohr^2")
# The inverse-square tail at lambda=-1 leaves a 1/R error, removed by two radii
k_end = 2.0
near = scattering(k_end, lambda r: delta_v(r, -1.0), 400.0)[1]
far = scattering(k_end, lambda r: delta_v(r, -1.0), 800.0)[1]
limit, expected = 2 * far - near, -2 * np.arctan(Z / k_end)
assert abs(limit - expected) < 1e-4
print(f"lambda=-1, k=2/bohr: extra phase {limit:.5f} rad")
print(f"-2 arctan(Z/k) = {expected:.5f} rad")
print("all assertions hold")
```

It prints:

```
Z = 1.0; Hartree atomic units
Coulomb E1,E2,E3 (hartree): -0.50000000 -0.12500000 -0.05555556
Coulomb u'(0)^2 n=1,2,3 (bohr^-3): 4.000000 0.500000 0.148148
Coulomb ground <r> (bohr): 1.500000
--- lambda = 0.5
E1,E2,E3 (hartree): -0.50000000 -0.12500000 -0.05555556
u'(0)^2 n=1,2,3 (bohr^-3): 12.000000 0.500000 0.148148
u'(0)^2 / Coulomb, n=1,2,3: 3.000000 1.000000 1.000000
tail^2 / Coulomb at r=10 bohr: 0.33333 1.00000 1.00000
ground product of the two ratios: 1.00000
ground <r> (bohr): 1.041886
r=0.5 bohr: -Z/r=-2.00000, V_lam=-2.86600 hartree
r=1.0 bohr: -Z/r=-1.00000, V_lam=-0.56768 hartree
r=2.0 bohr: -Z/r=-0.50000, V_lam=-0.21384 hartree
r=4.0 bohr: -Z/r=-0.25000, V_lam=-0.22812 hartree
--- lambda = -1.5
E1,E2,E3 (hartree): -0.50000000 -0.12500000 -0.05555556
u'(0)^2 n=1,2,3 (bohr^-3): 1.333333 0.500000 0.148148
u'(0)^2 / Coulomb, n=1,2,3: 0.333333 1.000000 1.000000
tail^2 / Coulomb at r=10 bohr: 2.99999 1.00000 1.00000
ground product of the two ratios: 1.00000
ground <r> (bohr): 2.064047
r=0.5 bohr: -Z/r=-2.00000, V_lam=-1.41460 hartree
r=1.0 bohr: -Z/r=-1.00000, V_lam=-0.78835 hartree
r=2.0 bohr: -Z/r=-0.50000, V_lam=-0.73940 hartree
r=4.0 bohr: -Z/r=-0.25000, V_lam=-0.31094 hartree
--- scattering, u'(0)=1: k (1/bohr), amplitude (bohr), extra phase (rad)
k=0.5 Coulomb: 0.5641886, -1.4e-11
k=0.5 lambda=0.5: 0.5641886, -1.5e-11
k=0.5 lambda=-1.5: 0.5641886, -1.4e-11
k=0.5 half of the lambda=0.5 change: 0.5219200, 0.00307
k=1.0 Coulomb: 0.3985696, -3.0e-11
k=1.0 lambda=0.5: 0.3985696, -3.0e-11
k=1.0 lambda=-1.5: 0.3985696, -3.0e-11
k=1.0 half of the lambda=0.5 change: 0.3788300, 0.01219
k=2.0 Coulomb: 0.2759323, -6.2e-11
k=2.0 lambda=0.5: 0.2759323, -6.2e-11
k=2.0 lambda=-1.5: 0.2759323, -6.2e-11
k=2.0 half of the lambda=0.5 change: 0.2718412, 0.01344
half change, ground level (hartree): -0.465661
lambda=0: lowest level (hartree) -0.1250000
lambda=-1: lowest level (hartree) -0.1250000
lambda=0: r^2 (V_lam+Z/r) at r=0.01 bohr: 3.0000 hartree bohr^2
lambda=-1, k=2/bohr: extra phase -0.92729 rad
-2 arctan(Z/k) = -0.92730 rad
all assertions hold
```
